# What LDA and PBE potentials carry into a correlated copper atom: a numerical check

```python
"""Core-valence exchange-correlation hidden in unscreened potentials: Cu atom.

Result under test: unscreening a Kohn-Sham potential leaves the local term
  w = v_xc[n_core + n_val] - v_xc[n_val]
where a frozen-core many-electron Hamiltonian has exact core exchange -K.
The difference delta = w + K changes the gap G = E2 - 2 E1 by the integral
over 0 < x < 1 of Tr[(gamma2(x) - 2 gamma1(x)) delta], with h(x) = h + x delta.
E1, E2: energies of one and two valence electrons relative to the bare core;
gamma1, gamma2: their one-particle density matrices. I = -E1, A = E1 - E2.
Core: [Ar]3d10. Valence: 4s. Nonrelativistic; atomic units inside the code.
"""
import os
for variable in ('OMP_NUM_THREADS', 'OPENBLAS_NUM_THREADS', 'MKL_NUM_THREADS'):
    os.environ[variable] = '1'
import itertools
import h5py
import numpy as np
from scipy import constants
from scipy.integrate import cumulative_trapezoid
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq
from pyscf import gto, scf, dft, ao2mo, mcscf, cc, lib

lib.num_threads(1)
scratch_number = itertools.count()


def memory_scratch(*args, **kwargs):
    """Scratch storage held in memory, without a file on disk."""
    return h5py.File(f'scratch{next(scratch_number)}', 'w',
                     driver='core', backing_store=False)


lib.H5TmpFile = memory_scratch
EV = constants.value('Hartree energy in eV')
ANG = constants.value('Bohr radius') * 1e10
Z, N_CORE = 29, 14

basis = list(gto.basis.load('def2-tzvp', 'Cu')) + [
    [0, [0.015, 1.0]], [1, [0.05, 1.0]], [1, [0.017, 1.0]], [2, [0.05, 1.0]]]


def make_mol(charge, spin):
    return gto.M(atom='Cu 0 0 0', charge=charge, spin=spin,
                 basis={'Cu': basis}, verbose=0)


ion, atom, anion = make_mol(1, 0), make_mol(0, 1), make_mol(-1, 0)
overlap = ion.intor('int1e_ovlp')
eri_ao = ion.intor('int2e', aosym='s8')
# Each real spherical harmonic has its own component number.
ao_component = np.concatenate([
    np.tile(np.arange(ion.bas_angular(b) ** 2, (ion.bas_angular(b) + 1) ** 2),
            ion.bas_nctr(b)) for b in range(ion.nbas)])
ao_l = np.array([int(np.sqrt(c)) for c in ao_component])


def with_integrals(mf):
    """Share the stored electron-repulsion integrals."""
    mf._eri = eri_ao
    return mf


hf_tool = with_integrals(scf.RHF(ion))
hcore = hf_tool.get_hcore()


def component_eig(fock, s, *args, **kwargs):
    """Diagonalize separately for each real spherical harmonic."""
    energies, columns = [], []
    for component in np.unique(ao_component):
        index = np.where(ao_component == component)[0]
        block = np.ix_(index, index)
        e, c = eigh(fock[block], s[block])
        full = np.zeros((len(fock), len(index)))
        full[index] = c
        energies.append(e)
        columns.append(full)
    energies, columns = np.concatenate(energies), np.hstack(columns)
    order = np.argsort(energies, kind='stable')
    return energies[order], columns[:, order]


def orbital_components(orbitals):
    return ao_component[np.argmax(abs(orbitals), axis=0)]


def atomic_occupation(mo_energy=None, mo_coeff=None):
    """Spherical 3d10 4s1 occupation, independent of level ordering."""
    orbital_l = ao_l[np.argmax(abs(mo_coeff), axis=0)]
    occ = np.zeros(len(mo_energy))
    for l, filling in ((0, [2, 2, 2, 1]), (1, [2] * 6), (2, [2] * 5)):
        members = np.where(orbital_l == l)[0]
        members = members[np.argsort(mo_energy[members])]
        occ[members[:len(filling)]] = filling
    return occ


def kohn_sham(xc):
    mf = with_integrals(dft.RKS(ion))
    mf.xc = xc
    mf.grids.atom_grid = (100, 110)
    mf.grids.prune = None
    mf.eig = component_eig
    mf.get_occ = atomic_occupation
    mf.conv_tol = 1e-10
    mf.max_cycle = 100
    mf.kernel()
    assert mf.converged
    core = mf.mo_coeff[:, mf.mo_occ == 2]
    val = mf.mo_coeff[:, mf.mo_occ == 1]
    rest = mf.mo_coeff[:, mf.mo_occ == 0]
    assert core.shape[1] == N_CORE and val.shape[1] == 1
    eps = mf.mo_energy[mf.mo_occ == 1][0]
    return mf, core, np.hstack([val, rest]), eps


def xc_matrix(mf, dm):
    return mf._numint.nr_rks(ion, mf.grids, mf.xc, dm)[2]


def valence_eri(space):
    return ao2mo.restore(1, ao2mo.kernel(eri_ao, space), space.shape[1])


def pair_state(h, eri, components):
    """Full CI for the lowest spherical singlet of two electrons."""
    n = len(h)
    one = np.eye(n)
    i, j = np.triu_indices(n)
    same = components[i] == components[j]
    i, j = i[same], j[same]
    norm = np.where(i == j, 0.5, np.sqrt(0.5))
    a, b = i[:, None], j[:, None]

    def element(k, l):
        return h[a, k] * one[b, l] + one[a, k] * h[b, l] + eri[a, k, b, l]

    ham = 2 * np.outer(norm, norm) * (element(i, j) + element(j, i))
    energy, vec = eigh(ham, subset_by_index=[0, 0])
    c = np.zeros((n, n))
    c[i, j] += norm * vec[:, 0]
    c[j, i] += norm * vec[:, 0]
    return energy[0], 2 * c @ c.T


def observables(h, eri, components):
    """I, A, G and the 4s-4p excitation energy."""
    e = np.linalg.eigvalsh(h)
    assert abs(e[3] - e[1]) < 1e-5 and e[4] - e[3] > 1e-4
    e2 = pair_state(h, eri, components)[0]
    return np.array([-e[0], e[0] - e2, e2 - 2 * e[0], e[1] - e[0]])


def slater_potential(n):
    return -np.cbrt(3 * np.maximum(n, 0) / np.pi)


def radial_densities(r, core, val):
    points = np.column_stack([0 * r, 0 * r, r])
    ao = ion.eval_gto('GTOval_sph', points)
    return 2 * np.sum((ao @ core) ** 2, axis=1), (ao @ val) ** 2


functionals = {'LDA-x': 'slater,', 'LDA': 'lda,vwn',
               'PBE-x': 'pbe,', 'PBE': 'pbe,pbe'}
exact, unscreened, elements = {}, {}, {}
for name, xc in functionals.items():
    mf, core, space, eps = kohn_sham(xc)
    labels = orbital_components(space)
    dm_core = 2 * core @ core.T
    dm_val = np.outer(space[:, 0], space[:, 0])
    coulomb, exchange = hf_tool.get_jk(ion, dm_core)
    w = xc_matrix(mf, dm_core + dm_val) - xc_matrix(mf, dm_val)
    h_exact = space.T @ (hcore + coulomb - exchange / 2) @ space
    h_uns = space.T @ (hcore + coulomb + w) @ space
    eri = valence_eri(space)
    exact[name] = observables(h_exact, eri, labels)
    unscreened[name] = observables(h_uns, eri, labels)
    s4 = space[:, 0]
    elements[name] = (s4 @ w @ s4, -s4 @ exchange @ s4 / 2)

    if name == 'LDA-x':
        saved = core, s4, eps, dm_core, dm_val
        # Frozen-core reduction against total energies of all electrons.
        e_core = hf_tool.energy_tot(dm=dm_core)
        dm_spin = np.array([dm_core / 2 + dm_val, dm_core / 2])
        e_det = with_integrals(scf.UHF(atom)).energy_tot(dm=dm_spin)
        assert abs(e_det - e_core - h_exact[0, 0]) < 1e-6
        # General CASCI in a small space that ends at a complete shell.
        virtual = mf.mo_energy[mf.mo_occ == 0]
        n_cas = 1 + max(k for k in range(3, 16)
                        if virtual[k] - virtual[k - 1] > 1e-3)
        ref = with_integrals(scf.RHF(anion))
        ref.mo_coeff = np.hstack([core, space])
        ref.mo_occ = np.zeros(ref.mo_coeff.shape[1])
        ref.mo_occ[:N_CORE + 1] = 2
        ref.mo_energy = np.arange(len(ref.mo_occ), dtype=float)
        cas = mcscf.CASCI(ref, n_cas, 2, ncore=N_CORE)
        cas.canonicalization = False
        cas.kernel(ref.mo_coeff)
        part = slice(0, n_cas)
        e_pair = pair_state(h_exact[part, part], eri[part, part, part, part],
                            labels[part])[0]
        assert abs(cas.e_tot - e_core - e_pair) < 1e-6

        # Local exchange from its formula on a separate radial grid.
        x = np.linspace(np.log(1e-5), np.log(40), 6000)
        r = np.exp(x)
        n_core, n_val = radial_densities(r, core, s4)
        local = slater_potential(n_core + n_val) - slater_potential(n_val)
        integrand = 4 * np.pi * r ** 3 * n_val * local
        cumulative = cumulative_trapezoid(integrand, x, initial=0)
        assert abs(cumulative[-1] - elements[name][0]) < 1e-4
        half_radius = np.interp(0.5, cumulative / cumulative[-1], r)

        # Less valence density in w, at fixed orbitals, must give a larger I.
        w_half = (xc_matrix(mf, dm_core + dm_val / 2)
                  - xc_matrix(mf, dm_val / 2))
        h_half = space.T @ (hcore + coulomb + w_half) @ space
        ionization_half = -np.linalg.eigvalsh(h_half)[0]
        assert ionization_half > unscreened[name][0]

    if name == 'PBE':
        # Gap change by coupling integration against two direct solutions.
        delta = h_uns - h_exact
        nodes, weights = np.polynomial.legendre.leggauss(5)
        gap_integral = 0.0
        for node, weight in zip((nodes + 1) / 2, weights / 2):
            h_mid = h_exact + node * delta
            orbital = np.linalg.eigh(h_mid)[1][:, 0]
            gamma2 = pair_state(h_mid, eri, labels)[1]
            slope = np.sum(gamma2 * delta) - 2 * orbital @ delta @ orbital
            gap_integral += weight * slope
        gap_direct = unscreened[name][2] - exact[name][2]
        assert abs(gap_integral - gap_direct) < 2e-5

errors = {k: unscreened[k] - exact[k] for k in functionals}
assert max(abs(errors[k][0]) for k in functionals) * EV > 0.1
assert max(abs(errors[k][2]) for k in functionals) * EV > 0.02

# Norm-conserving nodeless 4s pseudo-orbital, unscreened with its own density.
core, s4, eps, dm_core, dm_val = saved
step = 0.01
r = step * np.arange(1, 3001)
ic = 209
rc = r[ic]
n_core, n_val = radial_densities(r, core, s4)


def hartree(n, charge):
    """Radial Hartree potential from the charge outside each radius."""
    def outside(f):
        return cumulative_trapezoid(f[::-1], dx=step, initial=0)[::-1]
    return ((charge - outside(4 * np.pi * r ** 2 * n)) / r
            + outside(4 * np.pi * r * n))


def lowest_s_level(v):
    off = np.full(len(r) - 1, -0.5 / step ** 2)
    return eigh_tridiagonal(1 / step ** 2 + v, off, eigvals_only=True,
                            select='i', select_range=(0, 0))[0]


v_ks = (-Z / r + hartree(n_core + n_val, Z)
        + slater_potential(n_core + n_val))
u = np.zeros(len(r))
u[-2] = 1e-12
for k in range(len(r) - 2, ic - 1, -1):
    u[k - 1] = (2 + 2 * step ** 2 * (v_ks[k] - eps)) * u[k] - u[k + 1]
outer_charge = step * np.sum(4 * np.pi * r[ic:] ** 2 * n_val[ic:])
u *= np.sqrt(outer_charge / (step * np.sum(u[ic:] ** 2)))
log_slope = (u[ic + 1] - u[ic - 1]) / (2 * step * u[ic])
p0 = np.log(u[ic] / rc)
p1 = log_slope - 1 / rc
p2 = 2 * (v_ks[ic] - eps) - log_slope ** 2 + 1 / rc ** 2
c4 = (p2 - p1 / rc) / (8 * rc ** 2)
c2 = (p1 - 4 * c4 * rc ** 3) / (2 * rc)
c0 = p0 - c2 * rc ** 2 - c4 * rc ** 4
ri = r[:ic]


def inner_orbital(d):
    return ri * np.exp(c0 + c2 * ri ** 2 + c4 * ri ** 4
                       + d * (ri ** 2 - rc ** 2) ** 3)


d = brentq(lambda t: step * np.sum(inner_orbital(t) ** 2)
           + outer_charge - 1, -1, 1)
u[:ic] = inner_orbital(d)
y = ri ** 2 - rc ** 2
dp = 2 * c2 * ri + 4 * c4 * ri ** 3 + 6 * d * ri * y ** 2
ddp = 2 * c2 + 12 * c4 * ri ** 2 + 6 * d * y ** 2 + 24 * d * ri ** 2 * y
v_pseudo = v_ks.copy()
v_pseudo[:ic] = eps + 0.5 * (ddp + dp ** 2 + 2 * dp / ri)
eps_pseudo = lowest_s_level(v_pseudo)
assert abs(eps_pseudo - eps) < 1e-3
n_pseudo = u ** 2 / (4 * np.pi * r ** 2)
v_ion = v_pseudo - hartree(n_pseudo, 1) - slater_potential(n_pseudo)
ionization_pseudo = -lowest_s_level(v_ion)
pseudo_error = ionization_pseudo - exact['LDA-x'][0]
assert pseudo_error * errors['LDA-x'][0] > 0

# All-electron CCSD(T), with 3d and 4s correlated; Hartree-Fock core check.
totals = {}
starts = {'ion': (scf.RHF(ion), dm_core),
          'atom': (scf.UHF(atom),
                   np.array([dm_core / 2 + dm_val, dm_core / 2])),
          'anion': (scf.RHF(anion), dm_core + 2 * dm_val)}
for name, (mf, guess) in starts.items():
    with_integrals(mf)
    if name == 'ion':
        mf.eig = component_eig
    mf.conv_tol = 1e-10
    mf.max_cycle = 100
    mf.kernel(dm0=guess)
    assert mf.converged
    dm = np.asarray(mf.make_rdm1())
    dm = dm.sum(0) if dm.ndim == 3 else dm
    d_population = np.sum((dm * overlap)[ao_l == 2])
    assert abs(d_population - 10) < 0.01
    solver = cc.CCSD(mf, frozen=9)
    solver.incore_complete = True
    solver.max_cycle = 100
    solver.kernel()
    assert solver.converged
    totals[name] = solver.e_tot + solver.ccsd_t()
    if name == 'ion':
        hf_core = mf.mo_coeff[:, :N_CORE]
        hf_space = mf.mo_coeff[:, N_CORE:]
        j_hf, k_hf = hf_tool.get_jk(ion, 2 * hf_core @ hf_core.T)
        h_hf = hf_space.T @ (hcore + j_hf - k_hf / 2) @ hf_space
        hf_reference = observables(h_hf, valence_eri(hf_space),
                                   orbital_components(hf_space))
cc_i = totals['ion'] - totals['atom']
cc_a = totals['atom'] - totals['anion']


def show(label, values):
    print(label + ': ' + ', '.join(f'{v * EV:.3f}' for v in values) + ' eV')


print(f'Nuclear charge {Z}; core electrons {2 * N_CORE}')
print(f'Basis functions {len(ao_l)}; valence CI orbitals {len(ao_l) - N_CORE}')
print(f'Orbitals in the CASCI check: {n_cas}')
print(f'Conversion: 1 hartree = {EV:.6f} eV; 1 bohr = {ANG:.6f} angstrom')
print('Order in each row: I, A, gap G, 4s-4p excitation')
for name in functionals:
    show(f'{name} unscreened', unscreened[name])
    show(f'{name} exact core exchange', exact[name])
    show(f'{name} difference', errors[name])
show('Hartree-Fock core, exact core exchange', hf_reference)
show('All-electron CCSD(T): I, A, G', (cc_i, cc_a, cc_i - cc_a))
print('4s expectation values: embedded w, exact core exchange')
for name in functionals:
    show(name, elements[name])
print(f'Half of LDA-x w expectation lies inside {half_radius * ANG:.3f} angstrom')
show('LDA-x I, fixed orbitals, half the 4s density in w', [ionization_half])
show('PBE gap change: direct, coupling integral', (gap_direct, gap_integral))
print(f'Pseudo-orbital matching radius: {rc * ANG:.3f} angstrom')
print(f'4s charge outside matching radius: {outer_charge:.4f} electron')
show('LDA-x 4s level: Kohn-Sham, pseudo-atom', (eps, eps_pseudo))
show('LDA-x pseudo-ion: I, difference from exact exchange',
     (ionization_pseudo, pseudo_error))
print('success')
```

Output:

```
Nuclear charge 29; core electrons 28
Basis functions 57; valence CI orbitals 43
Orbitals in the CASCI check: 14
Conversion: 1 hartree = 27.211386 eV; 1 bohr = 0.529177 angstrom
Order in each row: I, A, gap G, 4s-4p excitation
LDA-x unscreened: 8.163, 1.269, 6.894, 4.147 eV
LDA-x exact core exchange: 7.222, 0.936, 6.286, 3.539 eV
LDA-x difference: 0.941, 0.332, 0.608, 0.608 eV
LDA unscreened: 8.212, 1.293, 6.920, 4.173 eV
LDA exact core exchange: 7.096, 0.892, 6.203, 3.466 eV
LDA difference: 1.117, 0.401, 0.716, 0.707 eV
PBE-x unscreened: 7.656, 1.113, 6.544, 3.807 eV
PBE-x exact core exchange: 7.209, 0.936, 6.272, 3.526 eV
PBE-x difference: 0.448, 0.176, 0.272, 0.281 eV
PBE unscreened: 7.736, 1.096, 6.640, 3.905 eV
PBE exact core exchange: 7.094, 0.895, 6.198, 3.461 eV
PBE difference: 0.642, 0.201, 0.441, 0.444 eV
Hartree-Fock core, exact core exchange: 6.355, 0.683, 5.673, 3.008 eV
All-electron CCSD(T): I, A, G: 7.166, 1.040, 6.126 eV
4s expectation values: embedded w, exact core exchange
LDA-x: -3.256, -2.322 eV
LDA: -3.579, -2.413 eV
PBE-x: -2.699, -2.243 eV
PBE: -3.013, -2.332 eV
Half of LDA-x w expectation lies inside 0.788 angstrom
LDA-x I, fixed orbitals, half the 4s density in w: 8.637 eV
PBE gap change: direct, coupling integral: 0.441, 0.441 eV
Pseudo-orbital matching radius: 1.111 angstrom
4s charge outside matching radius: 0.7692 electron
LDA-x 4s level: Kohn-Sham, pseudo-atom: -3.782, -3.782 eV
LDA-x pseudo-ion: I, difference from exact exchange: 8.167, 0.945 eV
success
```
